**Zero-bias curvature of a backward diode against the thermionic bound**

The program studies $\gamma=I''(0)/I'(0)$, where $I$ is the current and positive $V$ widens the band overlap $\Delta=\zeta_n+\zeta_p$. Here $\zeta_n$ is the Fermi level minus the n-side conduction edge, and $\zeta_p$ is the p-side valence edge minus the Fermi level. It asserts that 300 random transmission functions, shifted rigidly by at most half the bias, obey $|\gamma|\le e/kT$ within numerical tolerance, and that the flat-window formula agrees with differences of the current. It also asserts that the tunnelling exponent agrees with direct integration of the two-band wave equation, and that the window and field parts of $\gamma$ agree with differences of the diode current. For an InAs-like junction with 40 meV overlap at 300 K, the output gives $\gamma=111$ V$^{-1}$ against $e/kT=38.7$ V$^{-1}$. The same window moved rigidly at fixed field gives 19 V$^{-1}$, and in the tunnel formula, with all the added bias across the undoped layer, the advantage disappears at an overlap of 114 meV when $\zeta_n$ is fixed. Wave matching, bias shared with the contacts, potential fluctuations and the estimated shunts change the value, but each case computed for this junction stays above $e/kT$.

## Check in Python

```python
"""Zero-bias curvature gamma = I''(0)/I'(0) of a backward diode.

Claim under test: a transmission function that bias shifts rigidly, by at most
half the bias from the mean Fermi level, obeys |gamma| <= e/kT, but a band-overlap window whose two edges follow different
contacts can exceed it.  Energies in eV from the mean Fermi level, lengths in nm,
V in volts; V > 0 widens the overlap.
zn = Fermi level minus conduction edge on the n side,
zp = valence edge minus Fermi level on the p side, overlap = zn + zp.
P = two-band velocity parameter (eV nm), Ebar = transverse energy scale.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

e, kB, hbar, h = sc.e, sc.k, sc.hbar, sc.h
T0 = 300.0
kT0 = kB * T0 / e
Eg, mass, mass_hh, eps_r = 0.35, 0.024, 0.40, 15.0   # rough InAs-like values
d = 15.0                                            # undoped layer, nm
ZN, ZP = 0.050, -0.010
h2m = hbar**2 / (2 * sc.m_e) / e * 1e18              # eV nm^2
P = np.sqrt(h2m / mass * Eg)
G0 = 2 * e**2 / h
modes = mass * sc.m_e * e / (2 * np.pi * hbar**2) * 1e-4   # per eV per cm^2


def fermi(x):
    return 0.5 * (1 - np.tanh(x / 2))


def minus_df(E, kT):
    return 1 / (4 * kT * np.cosh(E / (2 * kT))**2)


def curvature(current_of_V, step):
    up, down = current_of_V(step), current_of_V(-step)
    return 2 * (up + down) / (step * (up - down))


def window_nodes(lo, hi, n=60):
    x, w = np.polynomial.legendre.leggauss(n)
    half = (hi - lo) / 2
    K = half * (x + 1) / 2
    return (np.concatenate([lo + K, hi - K]), np.tile(w * half / 2, 2),
            np.tile(K, 2))


# ---- 1. Rigidly shifted transmission obeys the bound (units kT = e = 1) ----
rng = np.random.default_rng(4)
Egrid = np.arange(-45, 45, 0.02)
largest = 0.0
for trial in range(300):
    count = rng.integers(1, 4)
    centres, widths = rng.uniform(-9, 9, count), rng.uniform(0.15, 2, count)
    heights, s = rng.uniform(0.01, 1, count), rng.uniform(-0.5, 0.5)

    def rigid_current(V):
        shifted = Egrid - s * V
        trans = sum(a * np.exp(-((shifted - c) / b)**2)
                    for a, b, c in zip(heights, widths, centres))
        return np.sum(trans * (fermi(Egrid - V / 2) - fermi(Egrid + V / 2)))
    g = abs(curvature(rigid_current, 0.02))
    assert g <= 2 * abs(s) + 2e-3
    largest = max(largest, g)

# Sharp barrier top, current from the integrated Fermi functions
for Eb, s in [(1.5, -0.35), (8.0, -0.5), (0.3, 0.2)]:
    def barrier_current(V):
        top = Eb + s * V
        return np.log1p(np.exp(V / 2 - top)) - np.log1p(np.exp(-V / 2 - top))
    assert abs(curvature(barrier_current, 0.01) + 2 * s * (1 - fermi(Eb))) < 1e-3


# ---- 2. Flat window with edges tied to opposite contacts (kT = e = 1) ----
def flat_window_gamma(c, w):
    return ((1 + np.cosh(w) * np.cosh(c))
            / (np.sinh(w) * (np.cosh(c) + np.cosh(w))))


for c, w in [(0, 0.5), (0, 2.0), (-1.2, 0.8), (3.0, 1.0), (0.7, 0.1)]:
    def window_current(V):
        E, wt, _ = window_nodes(c - w - V / 2, c + w + V / 2)
        return np.sum(wt * (fermi(E - V / 2) - fermi(E + V / 2)))
    exact = flat_window_gamma(c, w)
    assert abs(curvature(window_current, 0.005 * w) / exact - 1) < 1e-3
threshold = brentq(lambda w: flat_window_gamma(0, w) - 1, 0.1, 3)
assert abs(threshold - np.arcsinh(1)) < 1e-9
assert abs(flat_window_gamma(-1.2, 1e-3) * 1e-3 - 1) < 1e-3


# ---- 3. Two-band wave equation: transmission by direct integration ----
def transmission(E, a, U, xs, U_p, U_n):
    """Integrate from the n side (xs[0]) to the p side (xs[-1])."""
    en = E - U_n
    v = np.sqrt((en - a) / (en + a)).astype(complex)
    u = np.ones_like(v)
    flux = v.real.copy()
    for x0, x1 in zip(xs[:-1], xs[1:]):
        g = 1j * (x1 - x0) / P
        e0, em, e1 = E - U(x0), E - U((x0 + x1) / 2), E - U(x1)
        u1, v1 = g * (e0 + a) * v, g * (e0 - a) * u
        u2, v2 = g * (em + a) * (v + v1 / 2), g * (em - a) * (u + u1 / 2)
        u3, v3 = g * (em + a) * (v + v2 / 2), g * (em - a) * (u + u2 / 2)
        u4, v4 = g * (e1 + a) * (v + v3), g * (e1 - a) * (u + u3)
        u = u + (u1 + 2 * u2 + 2 * u3 + u4) / 6
        v = v + (v1 + 2 * v2 + 2 * v3 + v4) / 6
    ep = np.abs(E - U_p)
    r = np.sqrt((ep + a) / (ep - a))
    incident = (u + v / r) / 2
    return flux / (r * np.abs(incident)**2)


drop0 = Eg + ZN + ZP
F0 = drop0 / d                                       # V/nm
reach = 2.0
a_test = Eg / 2 * np.array([1.0, 1.1, 1.2])
xs_long = np.linspace(2 * reach / F0, 0, 8001)
T_wave = transmission(np.zeros(3), a_test, lambda x: reach - F0 * x,
                      xs_long, reach, -reach)
T_formula = np.exp(-np.pi * a_test**2 / (F0 * P))
wave_error = np.max(np.abs(T_wave / T_formula - 1))
assert wave_error < 0.02                             # finite field region


# ---- 4. Diode current with transverse modes ----
def diode_modes(lo, hi, drop, n=60):
    Ebar = drop / d * P / (np.pi * Eg)
    E, wt, K = window_nodes(lo, hi, n)
    q = K * (1 + K / Eg)
    M = np.exp(-Eg / (4 * Ebar)) * Ebar * (1 - np.exp(-q / Ebar))
    return E, wt, K, q, Ebar, M


def current(V, zn=ZN, zp=ZP, kT=kT0, lo_s=-0.5, hi_s=0.5, field=1.0):
    """Current density in A/cm^2; lo_s, hi_s = edge shifts per volt."""
    E, wt, _, _, _, M = diode_modes(-zn + lo_s * V, zp + hi_s * V,
                                    Eg + zn + zp + field * V)
    occupation = fermi((E - V / 2) / kT) - fermi((E + V / 2) / kT)
    return G0 * modes * np.sum(wt * M * occupation)


def gamma_parts(zn, zp, kT, n=60):
    drop = Eg + zn + zp
    E, wt, K, q, Ebar, _ = diode_modes(-zn, zp, drop, n)
    wt = wt * minus_df(E, kT)
    decay = np.exp(-q / Ebar)
    norm = np.sum(wt * Ebar * (1 - decay))
    window = np.sum(wt * (1 + 2 * K / Eg) * decay) / norm
    field = 2 / drop * (Eg / (4 * Ebar) + 1 - np.sum(wt * q * decay) / norm)
    return window, field


bound = 1 / kT0
g_win, g_field = gamma_parts(ZN, ZP, kT0)
gamma = g_win + g_field
gamma_iv = curvature(current, 5e-4)
gamma_frozen = curvature(lambda V: current(V, field=0.0), 5e-4)
gamma_rigid = curvature(lambda V: current(V, lo_s=0.5, hi_s=0.5, field=0.0), 5e-4)
assert abs(gamma_iv / gamma - 1) < 2e-3
assert abs(gamma_frozen / g_win - 1) < 2e-3
assert abs(gamma_rigid) < bound < g_win
quad_shift = abs(sum(gamma_parts(ZN, ZP, kT0, 30)) - gamma)
assert quad_shift < 1e-3
tiny = 4e-4
g_tiny = curvature(lambda V: current(V, 0.03 + tiny / 2, -0.03 + tiny / 2),
                   0.01 * tiny)
assert abs(g_tiny * tiny / 4 - 1) < 0.02
zp_cross = brentq(lambda z: sum(gamma_parts(ZN, z, kT0)) - bound, -0.03, 0.3)
assert sum(gamma_parts(ZN, zp_cross + 0.03, kT0)) < bound
G = current(1e-5) / 1e-5


# ---- 5. Doping, screening and shunts ----
def density(z, kT, heavy):
    """Carriers per cm^3; two-band light carriers, plus heavy holes if asked."""
    top = max(z, 0) + 40 * kT
    x, w = np.polynomial.legendre.leggauss(300)
    E, w = top * (x + 1) / 2, w * top / 2
    k3 = (E * (Eg + E))**1.5 / P**3
    if heavy:
        k3 = k3 + (E * mass_hh / h2m)**1.5
    return 1e21 * np.sum(w * k3 * minus_df(E - z, kT)) / (3 * np.pi**2)


def screening(z, heavy):
    slope = (density(z + 1e-4, kT0, heavy) - density(z - 1e-4, kT0, heavy)) / 2e-4
    return 1e9 * np.sqrt(eps_r * sc.epsilon_0 / (e * slope * 1e6))


n_dop, p_dop = density(ZN, kT0, False), density(ZP, kT0, True)
lam_n, lam_p = screening(ZN, False), screening(ZP, True)
sheet = eps_r * sc.epsilon_0 * F0 * 1e9 / e * 1e-4
z_i = brentq(lambda z: density(z, kT0, False) - density(-Eg - z, kT0, True), -Eg, 0)
n_i = density(z_i, kT0, False)
richardson = 4 * np.pi * e * mass * sc.m_e * kB**2 / h**3 * 1e-4
G_th = richardson * T0**2 * np.exp(-(Eg + ZP) / kT0) / kT0
tau = 1e-9
G_srh = e * n_i / (F0 * 1e7 * tau)
gamma_shunt = (gamma * G - bound * G_th) / (G + G_th + G_srh)
assert gamma_shunt > bound


# ---- 6. Finite layer, wave matching and shared bias ----
def wave_conductance(V, lp, ln, n=14, step=0.15):
    U_p, U_n = ZP + Eg / 2 + V / 2, -ZN - Eg / 2 - V / 2
    total = d + lp + ln
    left, right = U_p - V * lp / total, U_n + V * ln / total

    def U(x):
        if x < 0:
            return U_p + (left - U_p) * np.exp(x / lp)
        if x > d:
            return U_n + (right - U_n) * np.exp(-(x - d) / ln)
        return left + (right - left) * x / d
    xs = np.linspace(d, 0, int(round(d / step)) + 1)
    if lp > 0:
        nr, nl = int(8 * ln / (2 * step)) + 2, int(8 * lp / (2 * step)) + 2
        xs = np.concatenate([np.linspace(d + 8 * ln, d, nr)[:-1], xs,
                             np.linspace(0, -8 * lp, nl)[1:]])
    x, w = np.polynomial.legendre.leggauss(n)
    t, w = (x + 1) / 2, w / 2
    lo, hi = -ZN - V / 2, ZP + V / 2
    half = (hi - lo) / 2
    K = half * t**2
    E = np.concatenate([lo + K, hi - K])[:, None]
    wE = np.tile(2 * half * t * w, 2)[:, None]
    q = np.tile(K * (1 + K / Eg), 2)[:, None]
    E_perp = q * (1 - t[None, :]**2)
    w_perp = 2 * q * t[None, :] * w[None, :]
    a = np.sqrt(Eg**2 / 4 + Eg * E_perp)
    trans = transmission(E + 0 * a, a, U, xs, U_p, U_n)
    assert trans.min() >= 0 and trans.max() <= 1 + 1e-6
    return np.sum(wE * w_perp * trans * minus_df(E, kT0))


def wave_gamma(lp, ln, **mesh):
    dV = 1e-3
    up, mid, down = [wave_conductance(V, lp, ln, **mesh) for V in (dV, 0.0, -dV)]
    return (up - down) / (dV * mid), mid


g_wave, cond_wave = wave_gamma(0.0, 0.0)
g_wave_fine, _ = wave_gamma(0.0, 0.0, n=22, step=0.075)
g_shared, _ = wave_gamma(lam_p, lam_n)
g_shared_fine, _ = wave_gamma(lam_p, lam_n, n=22, step=0.075)
E, wt, _, _, _, M = diode_modes(-ZN, ZP, drop0)
ratio_wave = cond_wave / np.sum(wt * M * minus_df(E, kT0))
assert abs(g_wave_fine / g_wave - 1) < 0.01
assert abs(g_shared_fine / g_shared - 1) < 0.03
assert min(g_wave, g_shared) > bound


# ---- 7. Potential fluctuations and temperature of use ----
def wkb_conductance(V):
    if ZN + ZP + V <= 0:
        return 0.0
    E, wt, _, _, _, M = diode_modes(-ZN - V / 2, ZP + V / 2, drop0 + V)
    return np.sum(wt * M * minus_df(E, kT0))


def fluctuating_gamma(sigma):
    y = np.linspace(-5, 5, 401)
    weight = np.exp(-y**2 / 2)
    up, mid, down = [sum(g * wkb_conductance(V + sigma * s)
                         for g, s in zip(weight, y)) for V in (1e-3, 0, -1e-3)]
    return (up - down) / (1e-3 * mid)


g_fluct = {s: fluctuating_gamma(s / 1000) for s in (10, 20)}
assert min(g_fluct.values()) > bound
temperature_rows = []
for T in (250.0, 350.0):
    kT = kB * T / e
    zn = brentq(lambda z: density(z, kT, False) - n_dop, -0.2, 0.3)
    zp = brentq(lambda z: density(z, kT, True) - p_dop, -0.2, 0.3)
    gT = sum(gamma_parts(zn, zp, kT))
    assert gT > 1 / kT
    temperature_rows.append((T, 1000 * (zn + zp), gT, 1 / kT))

Ebar0 = F0 * P / (np.pi * Eg)
print(f"temperature {T0:.0f} K, kT = {1000*kT0:.2f} meV, e/kT = {bound:.2f} 1/V")
print(f"largest gamma kT/e, 300 random rigid shifts: {largest:.3f}")
print(f"flat symmetric window: threshold overlap {2000*threshold*kT0:.1f} meV")
print(f"gap {Eg} eV, light mass {mass} m0, heavy-hole mass {mass_hh} m0")
print(f"relative permittivity {eps_r:.0f}, undoped layer {d:.0f} nm")
print(f"zn = {1000*ZN:.0f} meV, zp = {1000*ZP:.0f} meV, overlap {1000*(ZN+ZP):.0f} meV")
print(f"n doping {n_dop:.2e} cm^-3, p doping {p_dop:.2e} cm^-3")
print(f"doping sheet {sheet:.2e} cm^-2")
print(f"P = {P:.4f} eV nm, drop {drop0:.3f} V, field {10*F0:.3f} MV/cm")
print(f"Ebar = {1000*Ebar0:.2f} meV, exponent Eg/(4 Ebar) = {Eg/(4*Ebar0):.3f}")
print(f"transmission at zero transverse momentum {np.exp(-Eg/(4*Ebar0)):.3e}")
print(f"tunnel formula against wave equation: max deviation {100*wave_error:.2f} %")
print(f"conductance {G:.1f} S/cm^2, resistance-area {1e5/G:.2f} kohm um^2")
print(f"gamma, window part {g_win:.2f} 1/V")
print(f"gamma, field part {g_field:.2f} 1/V")
print(f"gamma, total {gamma:.2f} 1/V, ratio to e/kT {gamma/bound:.3f}")
print(f"gamma from I(V) differences {gamma_iv:.2f} 1/V")
print(f"gamma from I(V), frozen field {gamma_frozen:.2f} 1/V")
print(f"gamma from I(V), same window moved rigidly {gamma_rigid:.2f} 1/V")
print(f"quadrature shift of gamma {quad_shift:.1e} 1/V")
print(f"current responsivity gamma/2 = {gamma/2:.2f} A/W; at e/kT {bound/2:.2f} A/W")
Jp, Jm = current(0.02), current(-0.02)
print(f"J(+20 mV) = {Jp:.2f} A/cm^2, J(-20 mV) = {Jm:.2f} A/cm^2")
print(f"ratio |J(+)/J(-)| {abs(Jp/Jm):.2f}; ideal thermionic {np.exp(0.02/kT0):.2f}")
print(f"gamma times overlap/4 at overlap {1000*tiny:.1f} meV: {g_tiny*tiny/4:.4f}")
for z in (-0.03, 0.01, 0.05):
    E1 = current(1e-5, zp=z) / 1e-5
    print(f"overlap {1000*(ZN+z):.0f} meV: gamma {sum(gamma_parts(ZN, z, kT0)):.1f} 1/V,"
          f" conductance {E1:.0f} S/cm^2")
print(f"tunnel formula: gamma falls to e/kT at overlap {1000*(ZN+zp_cross):.1f} meV (zn fixed)")
print(f"wave equation, finite layer: gamma {g_wave_fine:.1f} 1/V,"
      f" mesh shift {abs(g_wave_fine-g_wave):.3f} 1/V")
print(f"conductance ratio, wave equation to tunnel formula {ratio_wave:.3f}")
print(f"screening lengths: n side {lam_n:.1f} nm, p side {lam_p:.1f} nm")
print(f"wave equation, bias shared with contacts: gamma {g_shared_fine:.1f} 1/V,"
      f" mesh shift {abs(g_shared_fine-g_shared):.3f} 1/V")
for s, g in g_fluct.items():
    print(f"potential fluctuation {s} meV rms: gamma {g:.1f} 1/V")
print(f"intrinsic density {n_i:.2e} cm^-3, assumed lifetime {1e9*tau:.0f} ns")
print(f"thermionic shunt (ballistic, parabolic-band electrons only) {G_th:.2f} S/cm^2")
print(f"recombination shunt {G_srh:.2f} S/cm^2")
print(f"gamma with both shunts {gamma_shunt:.2f} 1/V")
print(f"linear leakage that cancels the advantage: {gamma/bound-1:.2f} of G")
for T, overlap, gT, bT in temperature_rows:
    print(f"{T:.0f} K: overlap {overlap:.1f} meV, gamma {gT:.1f} 1/V, e/kT {bT:.1f} 1/V")
print("all tests passed")
```

Output:

```
temperature 300 K, kT = 25.85 meV, e/kT = 38.68 1/V
largest gamma kT/e, 300 random rigid shifts: 0.990
flat symmetric window: threshold overlap 45.6 meV
gap 0.35 eV, light mass 0.024 m0, heavy-hole mass 0.4 m0
relative permittivity 15, undoped layer 15 nm
zn = 50 meV, zp = -10 meV, overlap 40 meV
n doping 3.65e+17 cm^-3, p doping 3.61e+18 cm^-3
doping sheet 2.16e+12 cm^-2
P = 0.7454 eV nm, drop 0.390 V, field 0.260 MV/cm
Ebar = 17.63 meV, exponent Eg/(4 Ebar) = 4.964
transmission at zero transverse momentum 6.982e-03
tunnel formula against wave equation: max deviation 0.04 %
conductance 5498.9 S/cm^2, resistance-area 18.19 kohm um^2
gamma, window part 84.27 1/V
gamma, field part 27.12 1/V
gamma, total 111.39 1/V, ratio to e/kT 2.880
gamma from I(V) differences 111.37 1/V
gamma from I(V), frozen field 84.26 1/V
gamma from I(V), same window moved rigidly 19.03 1/V
quadrature shift of gamma 7.1e-14 1/V
current responsivity gamma/2 = 55.70 A/W; at e/kT 19.34 A/W
J(+20 mV) = 274.93 A/cm^2, J(-20 mV) = -24.37 A/cm^2
ratio |J(+)/J(-)| 11.28; ideal thermionic 2.17
gamma times overlap/4 at overlap 0.4 meV: 1.0011
overlap 20 meV: gamma 212.7 1/V, conductance 977 S/cm^2
overlap 60 meV: gamma 75.5 1/V, conductance 16013 S/cm^2
overlap 100 meV: gamma 44.3 1/V, conductance 56466 S/cm^2
tunnel formula: gamma falls to e/kT at overlap 114.2 meV (zn fixed)
wave equation, finite layer: gamma 139.9 1/V, mesh shift 0.000 1/V
conductance ratio, wave equation to tunnel formula 1.008
screening lengths: n side 10.1 nm, p side 2.7 nm
wave equation, bias shared with contacts: gamma 101.5 1/V, mesh shift 0.000 1/V
potential fluctuation 10 meV rms: gamma 104.1 1/V
potential fluctuation 20 meV rms: gamma 88.2 1/V
intrinsic density 1.01e+15 cm^-3, assumed lifetime 1 ns
thermionic shunt (ballistic, parabolic-band electrons only) 19.50 S/cm^2
recombination shunt 0.62 S/cm^2
gamma with both shunts 110.85 1/V
linear leakage that cancels the advantage: 1.88 of G
250 K: overlap 53.7 meV, gamma 85.4 1/V, e/kT 46.4 1/V
350 K: overlap 24.4 meV, gamma 175.9 1/V, e/kT 33.2 1/V
all tests passed
```
